# Is a heavy hole exactly m = ±3/2 at finite in-plane momentum?

## Question

I am working with holes in a quantum well grown along [001]. At the subband edge, the four-band Luttinger Hamiltonian separates into heavy holes with $J_z=\pm3/2$ and light holes with $J_z=\pm1/2$. I have been treating the lowest subband, HH1, as a spin doublet $|\pm3/2\rangle$ at every in-plane momentum up to the Fermi level. The in-plane motion would then change the energy but not the spin content.

Is that legitimate? The bulk heavy-hole band is also called heavy at every momentum, so I assumed the label was a quantum number. If it isn't, how large is the error at a realistic hole density, and what should label the two spin states instead?

## Answer

In the Luttinger model the label is exact at the subband edge and fails as soon as the in-plane momentum is nonzero. Two meanings of "heavy" need to be kept apart: a branch of the dispersion, and a component $m$ of $J_z$ along the growth axis. Your doublet uses the second.

### The Hamiltonian and its matrix elements

I count hole energies as positive, use atomic units ($\hbar=m_0=1$), and write $\{A,B\}=(AB+BA)/2$. With a scalar confining potential $V(z)$ and constant $\gamma_1,\gamma_2,\gamma_3$,

$$
H=\tfrac12\Big[(\gamma_1+\tfrac52\gamma_2)K^2-2\gamma_2\sum_iK_i^2J_i^2-4\gamma_3\sum_{i<j}K_iK_j\{J_i,J_j\}\Big]+V(z).
$$

Here $K_z=-i\,d/dz$, while $K_x,K_y$ are numbers. Let $k^2=K_x^2+K_y^2$ and $k_\pm=K_x\pm iK_y$.

At $k=0$ the only angular-momentum operator left is $J_z^2$, so $m$ is exact. The coefficient of $K_z^2/2$ is $\gamma_1+\frac52\gamma_2-2\gamma_2m^2$, which equals $\gamma_1-2\gamma_2$ for $|m|=3/2$ and $\gamma_1+2\gamma_2$ for $|m|=1/2$. With $\gamma_2>0$ the first is the heavier mass along $z$.

At $k\neq0$ there are terms linear in $K_z$. Since $K_xJ_x+K_yJ_y=\frac12(k_-J_++k_+J_-)$, they are

$$
-2\gamma_3K_z\{K_xJ_x+K_yJ_y,J_z\}=-\gamma_3K_z\big(k_-\{J_+,J_z\}+k_+\{J_-,J_z\}\big).
$$

The element of $\{J_+,J_z\}$ is that of $J_+$ times the mean of the two $m$ values. It is $\sqrt3$ from $1/2$ to $3/2$, zero from $-1/2$ to $1/2$, and $-\sqrt3$ from $-3/2$ to $-1/2$. Hence

$$
\langle\tfrac32|H|\tfrac12\rangle=-\sqrt3\gamma_3k_-K_z,\qquad
\langle-\tfrac12|H|-\tfrac32\rangle=+\sqrt3\gamma_3k_-K_z .
$$

The purely in-plane terms have a part that keeps $m$ and a part that changes it by two. Only the second mixes heavy and light components. The $J_+^2$ parts of $J_x^2$, $J_y^2$ and $\{J_x,J_y\}$ are $J_+^2/4$, $-J_+^2/4$ and $J_+^2/(4i)$, and $\langle\frac32|J_+^2|-\frac12\rangle=\langle\frac12|J_+^2|-\frac32\rangle=2\sqrt3$. Both elements of $H$ therefore equal

$$
R=-\tfrac{\sqrt3}{2}\big[\gamma_2(K_x^2-K_y^2)-2i\gamma_3K_xK_y\big].
$$

### Why no bound state stays purely heavy

Suppose an eigenstate had only heavy components, $f_1(z)$ for $m=3/2$ and $f_4(z)$ for $m=-3/2$. The light rows of $H\psi=E\psi$ would then require $T\psi=0$, where

$$
T\psi=\begin{pmatrix}-\sqrt3\gamma_3k_+K_zf_1+Rf_4\\ R^*f_1+\sqrt3\gamma_3k_-K_zf_4\end{pmatrix}.
$$

Now take the norm. The cross term of the upper row is twice the real part of $-\sqrt3\gamma_3k_-R\,\langle K_zf_1|f_4\rangle$. That of the lower row is twice the real part of $+\sqrt3\gamma_3k_-R\,\langle f_1|K_zf_4\rangle$. The two overlaps are equal because $K_z$ is Hermitian on functions that vanish at the walls or at infinity, so the cross terms cancel. For normalized $\psi$,

$$
\|T\psi\|^2=|R|^2+3\gamma_3^2k^2\langle K_z^2\rangle .
$$

A bound state has $\langle K_z^2\rangle>0$. For $\gamma_3\neq0$ and $k\neq0$ the right side is positive, which contradicts $T\psi=0$. So no bound eigenstate of this model is purely $|m|=3/2$ at finite $k$, whatever the shape of $V(z)$.

### How fast the light component grows

Take hard walls a distance $L$ apart, with $\gamma_1>2\gamma_2>0$. The envelopes are $\sqrt{2/L}\sin(n\pi z/L)$. For even $n$,

$$
|\langle n|K_z|1\rangle|=\frac{2\pi}{L^2}\int_0^L\sin\frac{n\pi z}{L}\cos\frac{\pi z}{L}\,dz
=\frac{2\pi}{L^2}\,\frac L\pi\Big(\frac1{n+1}+\frac1{n-1}\Big)=\frac{4n}{L(n^2-1)},
$$

and for odd $n$ it vanishes. First-order perturbation theory divides the coupling by the gap between the $n$th light level and HH1, which at $k=0$ is

$$
\frac{\pi^2}{2L^2}D_n,\qquad D_n=(\gamma_1+2\gamma_2)n^2-(\gamma_1-2\gamma_2).
$$

Squaring and summing gives the leading light weight:

$$
w\simeq\sum_{n\,\rm even}3\gamma_3^2k^2\,\frac{16n^2}{L^2(n^2-1)^2}\,\frac{4L^4}{\pi^4D_n^2}=C(kL)^2,
\qquad
C=\frac{192\gamma_3^2}{\pi^4}\sum_{n\,\rm even}\frac{n^2}{(n^2-1)^2D_n^2}.
$$

The states $m=3/2$ and $m=-3/2$ go to orthogonal light states with equal weight, so this holds for any combination within the doublet.

The element $R$ adds a second light component. Starting from $m=3/2$, it reaches $m=-1/2$ with the same $n=1$, across the gap $2\gamma_2\pi^2/L^2$. Along [100], $|R|^2=\frac34\gamma_2^2k^4$, so

$$
w_{-1/2}\simeq\frac{\frac34\gamma_2^2k^4}{4\gamma_2^2\pi^4/L^4}=\frac{3(kL)^4}{16\pi^4}.
$$

Along [110], $|R|^2=\frac34\gamma_3^2k^4$, and the result is larger by $(\gamma_3/\gamma_2)^2$. This is the leading term of one component. The total weight at order $k^4$ also contains corrections to the $m=+1/2$ part.

### What labels the two spin states

If $V(z)$ is symmetric about the well centre, reflection through that plane is an exact symmetry of this Hamiltonian:

$$
M=\Pi_z\,e^{-i\pi J_z},
$$

where $\Pi_z$ reverses $z$ about the centre. Terms linear in $K_z$ change sign under $\Pi_z$, but they change $m$ by one, so the spin factor supplies a second sign. Terms in $R$ change $m$ by two and are even in $z$. Both commute with $M$.

The HH1 partner that starts as $m=3/2$ thus keeps even envelopes for $m=3/2,-1/2$ and odd ones for $m=1/2,-3/2$. The other partner has the opposite $M$. They stay degenerate because time reversal combined with inversion preserves $k$ and squares to $-1$.

A potential tilt breaks $M$ and allows the doublet to split at finite $k$. It doesn't mix $m$ at $k=0$, where $H$ still contains only $J_z^2$.

A zinc-blende crystal such as GaAs lacks this mirror plane, even when $V(z)$ is symmetric. One bulk inversion-asymmetry term that the crystal allows is proportional to $J_xK_x(K_y^2-K_z^2)$ plus its cyclic permutations, and it changes sign under $M$. Within the doublet it therefore connects only partners of opposite $M$. If it splits them, the split states are equal mixtures of the two, and $M$ no longer labels them.

### Why the bulk name misleads

For $\gamma_2=\gamma_3=\gamma$ the kinetic term is $\frac12[(\gamma_1+\frac52\gamma)K^2-2\gamma(\mathbf K\cdot\mathbf J)^2]$. The bulk heavy branch then has exact angular momentum $\pm3/2$, but along $\mathbf K$.

Let $\mathbf K$ make an angle $\theta$ with $z$. The projector on $|m|=1/2$ is $\frac98-\frac12J_z^2$. In a heavy state the squared component along $\mathbf K$ is $9/4$, and each perpendicular one averages $(15/4-9/4)/2=3/4$. The mixed term averages to zero. Therefore

$$
w=\tfrac98-\tfrac12\big(\tfrac94\cos^2\theta+\tfrac34\sin^2\theta\big)=\tfrac34\sin^2\theta .
$$

In this isotropic case, a bulk heavy hole moving in the plane is thus three-quarters "light" when measured along $z$.

The lowest subband of the hard-wall well tends to the same value at large $kL$. To see this, write the kinetic energy as $\frac12(\gamma_1-2\gamma)K^2+2\gamma K^2P_l$, with $P_l$ the projector on the bulk light branch. A trial state made of the first sine and an in-plane heavy spinor has $\langle J_z^2\rangle=3/4$ and energy $\frac12(\gamma_1-2\gamma)k^2+\frac12(\gamma_1+\gamma)\pi^2/L^2$. The ground state cannot lie higher, so

$$
\tfrac12(\gamma_1-2\gamma)\langle K_z^2\rangle+2\gamma k^2\langle P_l\rangle\le\frac{(\gamma_1+\gamma)\pi^2}{2L^2}.
$$

Both $\langle K_z^2\rangle/k^2$ and $\langle P_l\rangle$ are therefore at most a constant times $1/(kL)^2$, so they vanish at large $kL$. What remains is a bulk heavy hole moving in the plane. For $\gamma_1=7$, $\gamma=2.5$ and $kL=40$, diagonalization gives a light weight of 0.745.

The growth axis matters too. Along [110] with $\gamma_2\neq\gamma_3$, the $J$-dependent part of $2H$ is $-K^2[2\gamma_3J_n^2+(\gamma_2-\gamma_3)(J_x^2+J_y^2)]$, where $J_n$ is the component along the growth axis. The last term doesn't commute with $J_n^2$. Even at zero in-plane momentum, the heavy state then has a weight of 0.006 outside $J_n=\pm3/2$ for $\gamma=(7,2,3)$.

### Numbers for a 10 nm well

Take $\gamma_1,\gamma_2,\gamma_3=7,2,3$ and hard walls. The edges of HH1, LH1 and HH2 are in the ratio $(\gamma_1-2\gamma_2):(\gamma_1+2\gamma_2):4(\gamma_1-2\gamma_2)=3:11:12$, and lie at 0.0113, 0.0414 and 0.0451 eV.

In the sum for $C$, the $n=2$ term has $D_2=44-3=41$ and gives $(1728/\pi^4)\times4/(9\times41^2)=0.00469$. The full sum is 0.00474, and diagonalization at $kL=0.05$ agrees to about 0.1%.

Let the density be $5\times10^{11}$ cm$^{-2}$, or 0.005 nm$^{-2}$. For a circular Fermi contour with two states per $\mathbf k$,

$$
k_F=\sqrt{2\pi p}=\sqrt{2\pi\times0.005}\ \text{nm}^{-1}=0.177\ \text{nm}^{-1}=0.0177\ \text{Å}^{-1},\qquad k_FL=1.77 .
$$

Along [100] the energy at this $k_F$ is 0.0074 eV above the HH1 edge, well below the second subband, whose minimum lies at finite $k$ about 0.020 eV above the HH1 edge, and far above the thermal energy at 4 K, 0.0003 eV. I use it as an estimate of the Fermi energy; filling the warped contour to the same density gives 0.0069 eV. The actual contour is warped, somewhat shorter along [100] and longer along [110], so the circle gives only an estimate and understates the difference in light weight between the two directions.

In the mirror sector that starts as $m=3/2$, the weights at $k_F$ are:

- $m=+3/2$: 0.932
- $m=+1/2$: 0.016
- $m=-1/2$: 0.042
- $m=-3/2$: 0.010

The light weight is $0.016+0.042=0.058$, and a finite-difference calculation gives the same value. The mean spin projection is $\frac32(0.932-0.010)+\frac12(0.016-0.042)=1.37$ instead of 1.5.

The quadratic law alone gives 0.015, and the quartic law for $m=-1/2$ gives 0.019 where the actual component is 0.042. The small-$k$ expansion is no longer quantitative here. The total light weight along [100] rises from 0.007 at $k=0.1$ nm$^{-1}$ to 0.10 at 0.2 and 0.41 at 0.3.

A small weight doesn't mean a small coupling. The product state $m=3/2$, $n=1$ is an eigenstate of the part of $H$ diagonal in $m$, so its energy spread is $\|T\psi\|$:

$$
\frac{\hbar^2}{m_0}\sqrt{\tfrac34\gamma_2^2k_F^4+3\gamma_3^2k_F^2\pi^2/L^2}=0.022\ \text{eV}.
$$

This is about three times the Fermi energy.

### How far this carries over to a device

These parameters are rough values in the regime of GaAs between AlGaAs barriers. With $L$, $k_F$ and the band parameters held fixed, I changed one assumption at a time. The reference is the weight 0.058 outside $|m|=3/2$ along [100].

- **Finite barriers** of 0.15 eV raise it to 0.17, the largest change in this list.
- **Direction** [110] instead of [100] gives 0.095.
- **The split-off band**, placed 0.34 eV away, gives 0.064.
- **The holes' own charge**, spread uniformly with relative permittivity 13, gives 0.059.
- **A gate field** of 0.035 MV/cm leaves the average over the doublet at 0.058, but splits the doublet by 0.0015 eV and gives its two members different weights, about 0.02 and 0.09.

So the hard-wall figure is not a safe estimate for a real well of this kind: at fixed $k$ along [100], barrier height alone triples it. At fixed density the barriers also reshape the Fermi contour, and the light weight on it is about 0.11 along [100] and 0.36 along [110], against about 0.05 and 0.12 with hard walls. Using AlGaAs-like Luttinger parameters in the barriers instead of those of the well moves the 0.17 to 0.18–0.19. Strain, disorder, the bulk inversion asymmetry of GaAs and heavy–light mixing at the interfaces are left out of all these numbers. Interface mixing can give a small light weight even at $k=0$. Strain can matter much more. With the 0.15 eV barriers, a strain that raises the light-hole energy by 0.03 eV lowers the light weight at $k_F$ from 0.17 to 0.04, while one that lowers the light-hole energy by 0.04 eV makes the lowest subband light at $k=0$.

At 300 K the thermal energy is 0.026 eV, close to the hard-wall HH1–LH1 splitting of 0.030 eV. Barriers of 0.15 eV make that splitting smaller still. Boltzmann averaging over [100] and [110] in the hard-wall model gives a mean light weight of 0.50 within the lowest subband, and puts 40% of the holes in higher subbands (44% when the split-off band is included). Under those conditions $|\pm3/2\rangle$ is no useful approximation to the channel's spin states.

For your calculation, keep "HH1" as the name of a subband. In an unstrained well like this one, treat $|\pm3/2\rangle$ as its spin content only near $k=0$. In any well, check the light weight with the actual barriers and strain. In a symmetric well, label the partners by $M$ if bulk inversion asymmetry and interface mixing can be neglected. If they can't, or if the well is tilted, use the computed eigenstates. The numerical output below lists most of these values.

## Values computed for the example and the checks

```
Luttinger parameters g1, g2, g3: 7.0, 2.0, 3.0
well width: 10.0 nm; hole density: 5.0e+11 cm^-2
HH1 edge: 0.0113 eV
LH1 edge: 0.0414 eV
HH2 edge: 0.0451 eV
HH1-LH1 splitting: 0.0301 eV
small-k coefficient C, formula: 0.004737
small-k coefficient C, diagonalization: 0.004742
Fermi wave number: 0.1772 nm^-1 = 0.01772 angstrom^-1
k L at the Fermi wave number: 1.772
Fermi energy above HH1 edge, [100]: 0.0074 eV
energy spread of pure heavy state there: 0.0224 eV
weight m=+3/2 at kF, one mirror sector: 0.9323
weight m=+1/2 at kF: 0.0158
weight m=-1/2 at kF: 0.0423
weight m=-3/2 at kF: 0.009623
total light weight at kF, [100]: 0.0581
same by finite differences: 0.0581
quadratic law alone at kF: 0.0149
quartic -1/2 law alone at kF: 0.0190
smallest light weight in 12 lowest states at kF: 0.0578
light weight at k = 0.00 nm^-1, [100]: 0.00000
light weight at k = 0.05 nm^-1, [100]: 0.00133
light weight at k = 0.10 nm^-1, [100]: 0.00741
light weight at k = 0.20 nm^-1, [100]: 0.10241
light weight at k = 0.30 nm^-1, [100]: 0.41204
light weight at k = 0.50 nm^-1, [100]: 0.55400
isotropic g2=g3=2.5, k L = 40, light weight: 0.7453
[110] growth, k=0, weight off helicity 3/2: 0.00609
Neglected effects, weight outside m=+-3/2 at kF:
  split-off band at 0.34 eV included: 0.0635
  finite barrier 0.15 eV: 0.1735
  relative permittivity used: 13.0
  hole charge, centre-to-wall drop 0.0087 eV: 0.0593
  gate field 0.0348 MV/cm: 0.0577
  spin splitting in that field: 0.00145 eV
  direction [110] instead of [100]: 0.0947
thermal energy at 300 K: 0.0259 eV
thermal energy at 4 K: 0.000345 eV
300 K Boltzmann mean light weight, lowest subband: 0.5031
300 K fraction of holes in higher subbands: 0.4008
```
